# Why an FFT Grid of 1.5 Times the Cutoff Causes Small Errors: test program

```python
"""Wrap-around errors of a 1D FFT grid that holds 1.5 times the orbital cutoff.

Result under test: with orbital wavevectors |G| <= M (units 2 pi/L) and
N = 3M+1 grid points (largest grid wavevector K = 3M/2), and with the
potential built on the grid from its exact components |q| <= K (not sampled
directly at the grid points),
  * density components |q| <= M are exact, those with M < |q| <= K are
    contaminated by the true components q -/+ N;
  * potential matrix elements are wrong only for |G-G'| > K, where the
    component V(G-G' -/+ N) is used;
  * the energy error is, to first order, for a symmetric well displaced by s,
    2 sum_{d=K+1}^{2M} rho_d [v_{N-d} cos(2 pi N s/L) - v_d],
    rho_d = sum_G c_G c_{G-d}, v_q = components of the centred well.
Model: one electron in a periodic Lorentzian well. Hartree atomic units.
A = depth parameter, a = width, L = period, c_G = orbital coefficients.
"""
import numpy as np
from scipy.linalg import eigh, toeplitz

L = 8.0
UNIT = 2 * np.pi / L
SOFT = (1.0, 0.5)      # (depth parameter A, width a)
HARD = (5.0, 0.1)      # same area A*a, much sharper


def well_component(q, well):
    A, a = well
    return -(np.pi * A * a / L) * np.exp(-a * UNIT * np.abs(q))


def well_closed_form(x, well):
    """Sum over all periodic images of -A a^2/(x^2+a^2)."""
    A, a = well
    t = UNIT * a
    return -(np.pi * A * a / L) * np.sinh(t) / (np.cosh(t) - np.cos(UNIT * x))


def points(N):
    return np.arange(N) * L / N


def waves(x, q):
    return np.exp(1j * UNIT * np.outer(x, q))


def components(values, q):
    """Fourier components read from equally spaced samples."""
    N = len(values)
    return waves(points(N), q).conj().T @ values / N


def grid_potential_matrix(M, K, s, well, qmax=None):
    """Potential applied point by point on the grid, between plane waves."""
    N = 2 * K + 1
    x = points(N)
    qmax = K if qmax is None else qmax
    q = np.arange(-qmax, qmax + 1)
    V = (waves(x, q) @ (well_component(q, well)
                        * np.exp(-1j * UNIT * q * s))).real
    W = waves(x, np.arange(-M, M + 1))
    return W.conj().T @ (V[:, None] * W) / N


def ground_state(M, K, s, well):
    G = np.arange(-M, M + 1)
    H = np.diag(0.5 * (UNIT * G) ** 2) + grid_potential_matrix(M, K, s, well)
    H = 0.5 * (H + H.conj().T)
    e, c = eigh(H)
    c0 = c[:, 0]
    return e[0], c0 * np.conj(c0[M]) / abs(c0[M])


def large_basis_energy(well, M=200):
    G = np.arange(-M, M + 1)
    H = toeplitz(well_component(np.arange(2 * M + 1), well))
    H = H + np.diag(0.5 * (UNIT * G) ** 2)
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


M = 10
K = 3 * M // 2
N = 2 * K + 1
N2 = 4 * M + 1
DENSE = 1200
G = np.arange(-M, M + 1)
xd = points(DENSE)

# Well components against quadrature of the closed form
for well in (SOFT, HARD):
    q = np.arange(0, 2 * M + 1)
    quad = components(well_closed_form(xd, well), q)
    assert np.max(np.abs(quad - well_component(q, well))) < 1e-12


# Density: grid reading against dense quadrature, at a general well position
def density(c, x):
    return np.abs(waves(x, G) @ c) ** 2 / L


qgrid = np.arange(-K, K + 1)
for s in (0.0, 0.37):
    c = ground_state(M, 2 * M, s, SOFT)[1]
    n_true = components(density(c, xd), qgrid)
    n_grid = components(density(c, points(N)), qgrid)
    n_fold = sum(components(density(c, xd), qgrid + m * N) for m in (-1, 0, 1))
    wrong = np.abs(n_grid - n_true) > 1e-13
    assert np.array_equal(wrong, np.abs(qgrid) > M)
    assert np.max(np.abs(n_grid - n_fold)) < 1e-14
    q2 = np.arange(-2 * M, 2 * M + 1)
    safe = components(density(c, points(N2)), q2)
    assert np.max(np.abs(safe - components(density(c, xd), q2))) < 1e-14

# Potential matrix: grid against dense quadrature of the displaced closed form
s = 0.37
Wd = waves(xd, G)
V_true = Wd.conj().T @ (well_closed_form(xd - s, SOFT)[:, None] * Wd) / DENSE
V_grid = grid_potential_matrix(M, K, s, SOFT)
d = G[:, None] - G[None, :]
bad = np.abs(V_grid - V_true) > 1e-10
assert np.array_equal(bad, np.abs(d) > K)
d_wrapped = d - N * np.sign(d)
V_wrapped = components(well_closed_form(xd - s, SOFT), d_wrapped.ravel())
assert np.max(np.abs(V_grid - V_wrapped.reshape(d.shape))[bad]) < 1e-12
rows, cols = np.where(bad)
lowest_G = min(np.min(np.abs(G[rows])), np.min(np.abs(G[cols])))
assert lowest_G == M // 2 + 1 and np.all(G[rows] * G[cols] < 0)
assert bad.sum() == (M // 2) * (M // 2 + 1)
V_safe = grid_potential_matrix(M, 2 * M, s, SOFT)
assert np.max(np.abs(V_safe - V_true)) < 1e-12
# A potential without components above M is applied exactly by the 1.5 grid
ql = np.arange(-M, M + 1)
V_low = (waves(xd, ql) @ components(well_closed_form(xd - s, SOFT), ql)).real
V_low_true = Wd.conj().T @ (V_low[:, None] * Wd) / DENSE
V_low_grid = grid_potential_matrix(M, K, s, SOFT, qmax=M)
assert np.max(np.abs(V_low_grid - V_low_true)) < 1e-12

# Energy error against the first-order formula
E2, c = ground_state(M, 2 * M, 0.0, SOFT)
assert np.max(np.abs(c.imag)) < 1e-10
c = c.real
assert abs(ground_state(M, 2 * M, 0.37, SOFT)[0] - E2) < 1e-12
ds = np.arange(K + 1, 2 * M + 1)
rho = np.array([np.dot(c[k:], c[:-k]) for k in ds])
wrap_sum = 2 * np.dot(rho, well_component(N - ds, SOFT))
omit_sum = -2 * np.dot(rho, well_component(ds, SOFT))
shifts = (0.0, 0.25, 0.5, 1.0)
measured, predicted = [], []
for f in shifts:
    measured.append(ground_state(M, K, f * L / N, SOFT)[0] - E2)
    predicted.append(wrap_sum * np.cos(2 * np.pi * f) + omit_sum)
    # remaining difference is second order in the matrix-element error
    assert abs(measured[-1] - predicted[-1]) < 0.02 * abs(wrap_sum)
assert abs(measured[3] - measured[0]) < 1e-12


# Wrap error (well midway between grid points) against orbital cutoff error
def compare(M_, well, E_ref):
    K_ = 3 * M_ // 2
    e2 = ground_state(M_, 2 * M_, 0.0, well)[0]
    e15 = ground_state(M_, K_, 0.5 * L / (2 * K_ + 1), well)[0]
    return abs(e15 - e2), e2 - E_ref


E_soft, E_hard = large_basis_energy(SOFT), large_basis_energy(HARD)
table = [(m,) + compare(m, SOFT, E_soft) for m in (6, 10, 14)]
ratios = [w / t for _, w, t in table]
assert ratios[0] > ratios[1] > ratios[2] and ratios[1] < 0.1
hard_wrap, hard_cut = compare(M, HARD, E_hard)
assert hard_wrap > 100 * table[1][1]
assert hard_wrap / hard_cut > ratios[1]

# Density-dependent potentials made from the same density, read as a density
# per bohr^3 (unit cross-section); exchange in its spin-unpolarized form
n_true = components(density(c, xd), qgrid).real
n_grid = components(density(c, points(N)), qgrid).real
nz = qgrid != 0
vh_err = np.zeros(len(qgrid))
vh_err[nz] = 4 * np.pi * np.abs(n_grid - n_true)[nz] / (UNIT * qgrid[nz]) ** 2


def exchange(n):
    return -(3 * n / np.pi) ** (1 / 3)


vx_true = components(exchange(density(c, xd)), G)
vx15 = np.max(np.abs(components(exchange(density(c, points(N))), G) - vx_true))
vx2 = np.max(np.abs(components(exchange(density(c, points(N2))), G) - vx_true))
assert vx15 > vx2 > 1e-13

print(f"period L = {L:.1f} bohr; 2 pi/L = {UNIT:.4f} 1/bohr")
print(f"soft well: A = {SOFT[0]:.1f} hartree, a = {SOFT[1]:.1f} bohr")
print(f"hard well: A = {HARD[0]:.1f} hartree, a = {HARD[1]:.1f} bohr")
print(f"M = {M}, cutoff energy = {0.5 * (M * UNIT) ** 2:.2f} hartree")
print(f"1.5 grid: K = {K}, N = {N} points; double grid: N = {N2} points")
print("density components (1/bohr): q, true, 1.5 grid, wrapped-in q")
for q in (0, 5, 10, 11, 12, 13, 14, 15):
    src = str(q - N) if abs(q - N) <= 2 * M else "none"
    print(f"  {q:2d}  {n_true[q + K]: .6e}  {n_grid[q + K]: .6e}  {src}")
print(f"wrong matrix elements: {bad.sum()} of {bad.size}"
      f" ({100 * bad.sum() / bad.size:.1f} percent)")
print(f"smallest |G| in a wrong matrix element: {lowest_G}")
print("centred-well matrix elements (hartree): d, true, used by 1.5 grid")
for k in ds:
    print(f"  {k:2d}  {well_component(k, SOFT): .4e}"
          f"  {well_component(N - k, SOFT): .4e}")
print("orbital coefficients c_G (no unit):")
for g in (0, 5, 6, 8, 10):
    print(f"  G = {g:2d}: {c[g + M]:.4e}")
print(f"energy, double grid, M = {M}: {E2:.8f} hartree")
print(f"energy, large basis: {E_soft:.8f} hartree")
print(f"first-order wrapped sum: {wrap_sum:.4e} hartree")
print(f"first-order omitted sum: {omit_sum:.4e} hartree")
print("energy error (hartree): s in grid steps, diagonalized, first order")
for f, m_, p_ in zip(shifts, measured, predicted):
    print(f"  {f:.2f}  {m_: .4e}  {p_: .4e}")
print("soft well: M, wrap error, cutoff error (hartree), ratio")
for (m, w, t), r in zip(table, ratios):
    print(f"  {m:2d}  {w:.3e}  {t:.3e}  {r:.2e}")
print(f"hard well, M = {M}: wrap {hard_wrap:.3e}, cutoff {hard_cut:.3e}"
      f" hartree, ratio {hard_wrap / hard_cut:.2e}")
print(f"largest Hartree component error, |q| > M: {vh_err.max():.2e} hartree")
print(f"largest exchange component error, |q| <= M, 1.5 grid: {vx15:.2e} hartree")
print(f"largest exchange component error, |q| <= M, double grid: {vx2:.2e} hartree")
print("tests ok")
```

Running it gives:

```
period L = 8.0 bohr; 2 pi/L = 0.7854 1/bohr
soft well: A = 1.0 hartree, a = 0.5 bohr
hard well: A = 5.0 hartree, a = 0.1 bohr
M = 10, cutoff energy = 30.84 hartree
1.5 grid: K = 15, N = 31 points; double grid: N = 41 points
density components (1/bohr): q, true, 1.5 grid, wrapped-in q
   0   1.250000e-01   1.250000e-01  none
   5   4.836572e-03   4.836572e-03  none
  10   1.823580e-04   1.823580e-04  none
  11   6.848740e-05   6.849812e-05  -20
  12   2.364558e-05   2.368453e-05  -19
  13   8.999246e-06   9.106979e-06  -18
  14   3.650353e-06   3.919870e-06  -17
  15   1.528816e-06   2.174888e-06  -16
wrong matrix elements: 30 of 441 (6.8 percent)
smallest |G| in a wrong matrix element: 6
centred-well matrix elements (hartree): d, true, used by 1.5 grid
  16  -3.6667e-04  -5.4303e-04
  17  -2.4759e-04  -8.0421e-04
  18  -1.6718e-04  -1.1910e-03
  19  -1.1288e-04  -1.7639e-03
  20  -7.6224e-05  -2.6122e-03
orbital coefficients c_G (no unit):
  G =  0: 8.2886e-01
  G =  5: 7.7396e-03
  G =  6: 3.7309e-03
  G =  8: 9.8806e-04
  G = 10: 2.9283e-04
energy, double grid, M = 10: -0.35002481 hartree
energy, large basis: -0.35002814 hartree
first-order wrapped sum: -1.2682e-08 hartree
first-order omitted sum: 5.2296e-09 hartree
energy error (hartree): s in grid steps, diagonalized, first order
  0.00  -7.4538e-09  -7.4522e-09
  0.25   5.2256e-09   5.2296e-09
  0.50   1.7905e-08   1.7911e-08
  1.00  -7.4538e-09  -7.4522e-09
soft well: M, wrap error, cutoff error (hartree), ratio
   6  5.199e-06  1.683e-04  3.09e-02
  10  1.790e-08  3.330e-06  5.38e-03
  14  8.171e-11  8.214e-08  9.95e-04
hard well, M = 10: wrap 4.795e-04, cutoff 1.039e-02 hartree, ratio 4.62e-02
largest Hartree component error, |q| > M: 5.85e-08 hartree
largest exchange component error, |q| <= M, 1.5 grid: 2.98e-09 hartree
largest exchange component error, |q| <= M, double grid: 3.04e-13 hartree
tests ok
```
